**Breakdown-spot position from terminal currents**

For a uniform transistor channel of length L with source and drain grounded, a breakdown spot at distance x0 from the source obeys x0/L = I_D/(I_S + I_D), where I_S and I_D are the currents leaving through source and drain. The program solves the one-dimensional current equation by shooting and asserts this result for constant and voltage-dependent sheet conductance. It also asserts that a channel with graded conductance breaks the simple rule: a spot at 0.3 then reads 0.23. The corrections for contacts, resistive end zones, velocity saturation, heating and a drain offset are each tested against the same solver. A two-dimensional resistor network asserts the result for a point spot, the current-weighted mean for two spots, and the treatment of background leakage and body current. In the worked example, currents of 14 and 6 µA place the spot 300 nm from the source of a 1000 nm channel. In the line model, the estimated neglected effects add up to about 40 nm in magnitude, with the largest share from a 0.1 mV drain offset. For a point spot, the line model overestimates the shares from velocity saturation and heating.

## Program and output

```python
"""
Result under test: a transistor channel of length L has source (x=0) and drain
(x=L) grounded. Gate current enters at a breakdown spot at x0. For a uniform
channel, x0/L = I_D/(I_S+I_D), where I_S and I_D are the currents leaving
through source and drain. The program also tests the corrections for extra
resistance, drain offset, leakage and body current. SI units internally.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

# Rough typical inputs: silicon n-channel transistor with a high-k gate stack
length, width = 1000e-9, 10e-6
oxide_equiv, mobility = 1.5e-9, 200e-4
gate_v, threshold_v, temperature = 1.0, 0.4, 300.0
source_i, drain_i = 14e-6, 6e-6
spot_radius = 5e-9
contact_res_width = 100e-6       # ohm m, each side
end_zone, end_excess = 100e-9, 0.20
sat_velocity = 1e5               # m/s
heat_conductivity = 30.0         # W/(m K), below bulk silicon but still too high close to the spot
mobility_exponent = 1.5          # mobility falls as temperature**(-1.5)
leak_density = 0.1e4             # A/m2
offset_v = 0.1e-3

overdrive = gate_v - threshold_v
capacitance = 3.9 * const.epsilon_0 / oxide_equiv
g0 = mobility * capacitance * overdrive
sheet_res = 1 / g0
channel_res = sheet_res * length / width
critical_field = sat_velocity / mobility
contact_res = contact_res_width / width


def channel_g(x, v):
    return mobility * capacitance * (overdrive - v)


def constant_g(x, v):
    return g0


def shoot(current, spot, conductance, contact=0.0, offset=0.0, field_c=np.inf):
    """Drain fraction and spot voltage from the 1D current equation."""
    def climb(branch_i, distance, start_v, from_drain):
        def slope(s, v):
            x = length - s if from_drain else s
            return [branch_i / (width * conductance(x, v[0]) - branch_i / field_c)]
        sol = solve_ivp(slope, (0, distance), [start_v], rtol=1e-9,
                        atol=1e-13, max_step=length / 50)
        return sol.y[0, -1]

    def from_source(f):
        i = (1 - f) * current
        return climb(i, spot, i * contact, False)

    def mismatch(f):
        i = f * current
        return from_source(f) - climb(i, length - spot, offset + i * contact, True)

    fraction = brentq(mismatch, 0.1, 0.6, xtol=1e-11)
    return fraction, from_source(fraction)


def corrected_position(fraction, extra_source, extra_drain):
    return fraction * (length + extra_source + extra_drain) - extra_source


# ---- One-dimensional tests, spot placed at a known position ----
x_test, strong_i = 0.3 * length, 1e-3
f_nonlin, v_nonlin = shoot(strong_i, x_test, channel_g)
f_linear, v_linear = shoot(strong_i, x_test, constant_g)
assert abs(f_linear - 0.3) < 1e-6 and abs(f_nonlin - 0.3) < 1e-6
assert v_nonlin > 1.05 * v_linear      # the nonlinearity is really present

thermal_v = const.k * temperature / const.e


def weak_g(x, v):                       # charge law reaching below threshold
    return mobility * capacitance * thermal_v * np.logaddexp(0, (0.1 - v) / thermal_v)


f_weak, _ = shoot(5e-5, x_test, weak_g)
assert abs(f_weak - 0.3) < 1e-6


def graded_g(x, v):                     # simple rule must fail here
    return g0 / (1 + x / length)


f_graded, _ = shoot(strong_i, x_test, graded_g)
assert abs(f_graded - (0.3 + 0.3**2 / 2) / 1.5) < 1e-6
assert abs(f_graded - 0.3) > 0.05

contact_len = length * contact_res / channel_res
f_contact, _ = shoot(strong_i, x_test, constant_g, contact=contact_res)
assert abs(corrected_position(f_contact, contact_len, contact_len) - x_test) < 1e-6 * length


def end_zone_g(x, v):
    return g0 / (1 + end_excess * (x < end_zone or x > length - end_zone))


zone_len = end_excess * end_zone
f_zone, _ = shoot(strong_i, x_test, end_zone_g)
assert abs(corrected_position(f_zone, zone_len, zone_len) - x_test) < 1e-5 * length

f_sat, v_sat = shoot(strong_i, x_test, channel_g, field_c=critical_field)
sat_test_len = v_sat / critical_field
assert abs(corrected_position(f_sat, sat_test_len, sat_test_len) - x_test) < 1e-6 * length
assert abs(f_sat - 0.3) > 1e-3

test_offset = 0.02
f_offset, _ = shoot(strong_i, x_test, channel_g, offset=test_offset)
F_offset = mobility * capacitance * (overdrive * test_offset - test_offset**2 / 2)
assert abs(f_offset * length + width * F_offset / strong_i - x_test) < 1e-6 * length

# ---- Worked example ----
total_i = source_i + drain_i
fraction = drain_i / total_i
x_spot = fraction * length
line_v = source_i * channel_res * fraction
point_v_linear = total_i * sheet_res / (2 * np.pi) * np.log(2 * x_spot / spot_radius)
point_v = overdrive - np.sqrt(overdrive**2 - 2 * overdrive * point_v_linear)
f_back, v_back = shoot(total_i, x_spot, constant_g)
assert abs(f_back * total_i - drain_i) < 1e-6 * total_i
assert abs(v_back - line_v) < 1e-6 * line_v

# Heating: diffusive hemispherical spread of heat, constant temperature inside the spot.
# Phonons leave so small a spot almost ballistically, so it can heat several times more.
power = total_i * gate_v
heat_scale = power / (2 * np.pi * heat_conductivity)
spot_heating = heat_scale / spot_radius
res_per_kelvin = mobility_exponent / temperature
heat_len_s = res_per_kelvin * heat_scale * (1 + np.log(x_spot / spot_radius))
heat_len_d = res_per_kelvin * heat_scale * (1 + np.log((length - x_spot) / spot_radius))


def heated_g(x, v):
    return g0 / (1 + res_per_kelvin * heat_scale / max(abs(x - x_spot), spot_radius))


f_heat, _ = shoot(total_i, x_spot, heated_g)
assert abs(corrected_position(f_heat, heat_len_s, heat_len_d) - x_spot) < 1e-5 * length

# ---- Two-dimensional network: point spots in the example's channel ----
step = 50e-9
nx, ny = round(length / step), round(width / step)
node = np.arange((nx + 1) * (ny + 1)).reshape(nx + 1, ny + 1)
edge_a = np.concatenate([node[:-1].ravel(), node[:, :-1].ravel()])
edge_b = np.concatenate([node[1:].ravel(), node[:, 1:].ravel()])
x_weight = np.ones((nx, ny + 1))
x_weight[:, [0, -1]] = 0.5              # half cells at the side edges
edge_weight = np.concatenate([x_weight.ravel(), np.ones((nx + 1) * ny)])
n_edge = edge_a.size
difference = coo_matrix(
    (np.r_[np.ones(n_edge), -np.ones(n_edge)],
     (np.r_[np.arange(n_edge), np.arange(n_edge)], np.r_[edge_a, edge_b])),
    shape=(n_edge, node.size)).tocsr()
free = node[1:-1].ravel()


def network(injected, conductance, body=None):
    """Source current, drain current and node voltages."""
    v = np.zeros(node.size)
    for _ in range(60):
        g = conductance(0, v) * np.ones(node.size)
        edge_g = edge_weight * np.sqrt(g[edge_a] * g[edge_b])
        matrix = (difference.T @ diags(edge_g) @ difference).tocsr()
        if body is not None:
            matrix = (matrix + diags(body.ravel())).tocsr()
        new_v = np.zeros(node.size)
        new_v[free] = spsolve(matrix[free][:, free].tocsc(), injected.ravel()[free])
        change = np.max(np.abs(new_v - v))
        v = new_v
        if change < 1e-10:
            break
    assert change < 1e-10
    flow = -(matrix @ v)
    return flow[node[0]].sum(), flow[node[-1]].sum(), v.reshape(node.shape)


ix, iy = 6, 60
assert abs(ix * step - x_spot) < 1e-12
spot = np.zeros(node.shape)
spot[ix, iy] = total_i
net_s, net_d, net_v = network(spot, constant_g)
net_fraction = net_d / (net_s + net_d)
assert abs(net_s + net_d - total_i) < 1e-8 * total_i
assert abs(net_fraction - ix / nx) < 1e-8

# Spreading voltage two steps from the spot against the image estimate
ring_v = np.mean([net_v[ix + 2, iy], net_v[ix - 2, iy],
                  net_v[ix, iy + 2], net_v[ix, iy - 2]])
ring_estimate = total_i * sheet_res / (2 * np.pi) * np.log(2 * x_spot / (2 * step))
ring_ratio = ring_v / ring_estimate
assert 0.85 < ring_ratio < 1.0

# Nonlinear channel at three times the current
nl_s, nl_d, nl_v = network(3 * spot, channel_g)
nl_fraction = nl_d / (nl_s + nl_d)
mapped_v = overdrive - np.sqrt(overdrive**2 - 2 * overdrive * 3 * net_v[ix, iy])
assert abs(nl_fraction - ix / nx) < 1e-3    # edge averaging has a grid error
assert abs(nl_v[ix, iy] / mapped_v - 1) < 0.01
assert nl_v[ix, iy] > 1.05 * 3 * net_v[ix, iy]

# Two spots give the current-weighted mean position
two = spot.copy()
two[16, 150] = total_i / 2
two_s, two_d, _ = network(two, constant_g)
two_fraction = two_d / (two_s + two_d)
assert abs(two_fraction - (ix / nx + 0.5 * 16 / nx) / 1.5) < 1e-8

# Uniform background leakage, exaggerated to a quarter of the spot current
background = np.zeros(node.shape)
background[1:-1] = 1.0
background[:, [0, -1]] *= 0.5
background *= 0.25 * total_i / background.sum()
bg_s, bg_d, _ = network(spot + background, constant_g)
bg_total = bg_s + bg_d
bg_position = (bg_d - 0.125 * total_i) / (bg_total - 0.25 * total_i)
assert abs(bg_position - ix / nx) < 1e-8
assert abs(bg_d / bg_total - ix / nx) > 0.01

# Part of the gate current enters the body at the spot
body = np.zeros(node.shape)
body[ix, iy] = 1 / 5000.0
body_s, body_d, _ = network(spot, constant_g, body)
body_share = 1 - (body_s + body_d) / total_i
body_fraction = body_d / (body_s + body_d)
gate_ratio = body_d / total_i
assert body_share > 0.1 and abs(body_fraction - ix / nx) < 1e-8
assert abs(gate_ratio - ix / nx) > 0.03

# ---- Corrections to the example: corrected position minus simple position ----
# Line-model estimates; those for velocity saturation and heating are too large for a point spot
sat_len = point_v / critical_field
shift_contact = corrected_position(fraction, contact_len, contact_len) - x_spot
shift_zone = corrected_position(fraction, zone_len, zone_len) - x_spot
shift_sat = corrected_position(fraction, sat_len, sat_len) - x_spot
shift_heat = corrected_position(fraction, heat_len_s, heat_len_d) - x_spot
leak_i = leak_density * length * width
shift_leak = length * (drain_i - leak_i / 2) / (total_i - leak_i) - x_spot
shift_offset = length * offset_v / (channel_res * total_i)
shifts = [shift_contact, shift_zone, shift_sat, shift_heat, shift_leak, shift_offset]
worst = sum(abs(s) for s in shifts)

nm = 1e9
print(f"Channel length, width: {length*nm:.0f} nm, {width*1e6:.0f} um")
print(f"Equivalent oxide thickness: {oxide_equiv*nm:.1f} nm")
print(f"Mobility: {mobility*1e4:.0f} cm2/Vs; temperature: {temperature:.0f} K")
print(f"Gate, threshold, overdrive: {gate_v:.1f}, {threshold_v:.1f}, {overdrive:.1f} V")
print(f"Source, drain, total current: {source_i*1e6:.1f}, {drain_i*1e6:.1f}, {total_i*1e6:.1f} uA")
print(f"Fraction from source: {fraction:.3f}")
print(f"Spot position from source: {x_spot*nm:.1f} nm")
print(f"Gate capacitance: {capacitance*100:.3f} uF/cm2")
print(f"Sheet resistance: {sheet_res:.1f} ohm per square")
print(f"Channel resistance: {channel_res:.2f} ohm")
print(f"Resistance source side: {channel_res*fraction:.2f} ohm")
print(f"Resistance drain side: {channel_res*(1-fraction):.2f} ohm")
print(f"Spot voltage, line model: {line_v*1e3:.3f} mV")
print(f"Spot radius assumed: {spot_radius*nm:.1f} nm")
print(f"Point-spot voltage, linear estimate: {point_v_linear*1e3:.1f} mV")
print(f"Point-spot voltage, with lost overdrive: {point_v*1e3:.1f} mV")
print("-- Tests, spot at fraction 0.3 --")
print(f"1D test current: {strong_i*1e3:.1f} mA")
print(f"1D fraction, linear and nonlinear: {f_linear:.6f}, {f_nonlin:.6f}")
print(f"1D spot voltage, linear and nonlinear: {v_linear*1e3:.2f}, {v_nonlin*1e3:.2f} mV")
print(f"1D graded channel, false fraction: {f_graded:.4f}")
print(f"2D point-spot fraction: {net_fraction:.6f}")
print(f"2D nonlinear fraction at {3*total_i*1e6:.0f} uA: {nl_fraction:.6f}")
print(f"2D ring voltage / image estimate: {ring_ratio:.3f}")
print(f"2D two spots (0.3 and 0.8, currents 2:1): {two_fraction:.4f}")
print(f"2D body share of gate current: {body_share:.3f}")
print(f"2D I_D/(I_S+I_D), I_D/I_G with body: {body_fraction:.4f}, {gate_ratio:.4f}")
print("-- Neglected effects: inputs --")
print(f"Contact resistance per side: {contact_res:.1f} ohm")
print(f"End zones: {end_zone*nm:.0f} nm each, {end_excess*100:.0f} % more resistive")
print(f"Saturation velocity: {sat_velocity*100:.1e} cm/s")
print(f"Critical field: {critical_field/1e5:.1f} kV/cm")
print(f"Heat conductivity: {heat_conductivity:.0f} W/(m K)")
print(f"Heat power, spot heating if diffusive: {power*1e6:.1f} uW, {spot_heating:.1f} K")
print(f"Background leakage: {leak_density/1e4:.2f} A/cm2, {leak_i*1e9:.1f} nA")
print(f"Drain offset: {offset_v*1e3:.2f} mV, current {offset_v/channel_res*1e6:.3f} uA")
print("-- Equivalent lengths per side --")
print(f"Contacts, end zones: {contact_len*nm:.1f}, {zone_len*nm:.1f} nm")
print(f"Velocity saturation: {sat_len*nm:.1f} nm")
print(f"Heating, source and drain side: {heat_len_s*nm:.2f}, {heat_len_d*nm:.2f} nm")
print("-- Position shifts, line model (corrected minus simple) --")
print(f"Contacts: {shift_contact*nm:+.1f} nm")
print(f"End zones: {shift_zone*nm:+.1f} nm")
print(f"Velocity saturation: {shift_sat*nm:+.1f} nm")
print(f"Heating: {shift_heat*nm:+.2f} nm")
print(f"Background leakage: {shift_leak*nm:+.2f} nm")
print(f"Drain offset (drain above source): {shift_offset*nm:+.1f} nm")
print(f"Sum of magnitudes: {worst*nm:.1f} nm")
print("ALL CHECKS PASSED")
```

Printed output:

```
Channel length, width: 1000 nm, 10 um
Equivalent oxide thickness: 1.5 nm
Mobility: 200 cm2/Vs; temperature: 300 K
Gate, threshold, overdrive: 1.0, 0.4, 0.6 V
Source, drain, total current: 14.0, 6.0, 20.0 uA
Fraction from source: 0.300
Spot position from source: 300.0 nm
Gate capacitance: 2.302 uF/cm2
Sheet resistance: 3619.9 ohm per square
Channel resistance: 361.99 ohm
Resistance source side: 108.60 ohm
Resistance drain side: 253.39 ohm
Spot voltage, line model: 1.520 mV
Spot radius assumed: 5.0 nm
Point-spot voltage, linear estimate: 55.2 mV
Point-spot voltage, with lost overdrive: 58.0 mV
-- Tests, spot at fraction 0.3 --
1D test current: 1.0 mA
1D fraction, linear and nonlinear: 0.300000, 0.300000
1D spot voltage, linear and nonlinear: 76.02, 81.56 mV
1D graded channel, false fraction: 0.2300
2D point-spot fraction: 0.300000
2D nonlinear fraction at 60 uA: 0.300012
2D ring voltage / image estimate: 0.929
2D two spots (0.3 and 0.8, currents 2:1): 0.4667
2D body share of gate current: 0.313
2D I_D/(I_S+I_D), I_D/I_G with body: 0.3000, 0.2062
-- Neglected effects: inputs --
Contact resistance per side: 10.0 ohm
End zones: 100 nm each, 20 % more resistive
Saturation velocity: 1.0e+07 cm/s
Critical field: 50.0 kV/cm
Heat conductivity: 30 W/(m K)
Heat power, spot heating if diffusive: 20.0 uW, 21.2 K
Background leakage: 0.10 A/cm2, 10.0 nA
Drain offset: 0.10 mV, current 0.276 uA
-- Equivalent lengths per side --
Contacts, end zones: 27.6, 20.0 nm
Velocity saturation: 11.6 nm
Heating, source and drain side: 2.70, 3.15 nm
-- Position shifts, line model (corrected minus simple) --
Contacts: -11.1 nm
End zones: -8.0 nm
Velocity saturation: -4.6 nm
Heating: -0.95 nm
Background leakage: -0.10 nm
Drain offset (drain above source): +13.8 nm
Sum of magnitudes: 38.5 nm
ALL CHECKS PASSED
```
